# Why a symmetric Anderson impurity reaches unitarity for any finite repulsion: a numerical check

```python
# RESULT UNDER TEST: a particle-hole-symmetric Anderson impurity in a metal
# scatters at the unitarity limit at zero temperature for any finite repulsion.
# GAMMA: half-width pi*rho*V^2 (eV); U: repulsion (eV); level: orbital energy (eV)
# HALF_BAND: half-bandwidth (eV); occupation: mean electrons on the orbital
# fraction: pi*GAMMA*integral(-df/dw * A_d(w)), equal to 1 at unitarity.
# The many-body calculation is a numerical renormalization group (NRG): the
# band becomes a chain with falling hoppings, diagonalized site by site.
# Off symmetry it tests fraction = sin^2(pi*occupation/2) (Friedel-Langreth).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

K_B = const.k / const.e
GAMMA, U_MAIN, HALF_BAND = 0.2, 3.0, 7.0
RATIO, KEEP = 3.0, 240

# Site basis: empty, up, down, up-down
F_UP = np.zeros((4, 4))
F_UP[0, 1] = F_UP[2, 3] = 1.0
F_DOWN = np.zeros((4, 4))
F_DOWN[0, 2], F_DOWN[1, 3] = 1.0, -1.0
LOCAL = (F_UP, F_DOWN)
SITE_UP = np.array([0, 1, 0, 1])
SITE_DOWN = np.array([0, 0, 1, 1])


def chain_hopping(site):
    """Hopping (eV) that attaches this band site; site 0 joins the impurity."""
    if site == 0:
        correction = 0.5 * np.log(RATIO) * (RATIO + 1) / (RATIO - 1)
        return np.sqrt(2 * GAMMA * HALF_BAND / np.pi * correction)
    n = site - 1
    top = 1 - RATIO ** (-n - 1)
    bottom = np.sqrt((1 - RATIO ** (-2*n - 1)) * (1 - RATIO ** (-2*n - 3)))
    return HALF_BAND * (1 + 1/RATIO) / 2 * RATIO ** (-n/2) * top / bottom


def rotate(old_operator, site_operator, vectors):
    """Matrix of old_operator x site_operator between the given vectors."""
    size, count = len(old_operator), vectors.shape[1]
    x = vectors.reshape(size, 4 * count)
    if old_operator.ndim == 1:
        x = old_operator[:, None] * x
    else:
        x = old_operator @ x
    x = np.matmul(site_operator, x.reshape(size, 4, count))
    return vectors.T @ x.reshape(4 * size, count)


def nrg(level, repulsion, temperatures):
    """Return scattering fractions at the temperatures (K) and occupation."""
    energies = np.array([0.0, level, level, 2*level + repulsion])
    up, down = SITE_UP.copy(), SITE_DOWN.copy()
    edge = [F_UP, F_DOWN]
    d_up, n_up = F_UP, F_UP.T @ F_UP
    found = {t: [] for t in temperatures}
    coldest = K_B * min(temperatures)
    site = 0
    while True:
        unit = HALF_BAND * RATIO ** (-(site - 1) / 2)
        if coldest / unit >= 0.9:
            break
        parity = (-1.0) ** (up + down)
        hop = sum(np.kron(edge[s].T * parity, LOCAL[s]) for s in (0, 1))
        ham = chain_hopping(site) * (hop + hop.T)
        ham[np.diag_indices_from(ham)] += np.repeat(energies, 4)
        up = (up[:, None] + SITE_UP).ravel()
        down = (down[:, None] + SITE_DOWN).ravel()
        labels = 1000 * up + down
        energies = np.empty(len(labels))
        vectors = np.zeros_like(ham)
        for label in np.unique(labels):
            index = np.flatnonzero(labels == label)
            block = np.ix_(index, index)
            energies[index], vectors[block] = np.linalg.eigh(ham[block])
        order = np.argsort(energies)
        energies = energies[order] - energies[order[0]]
        vectors, up, down = vectors[:, order], up[order], down[order]
        # Two successive chain lengths serve each temperature and are averaged
        due = [t for t in temperatures if 0.3 <= K_B * t / unit < 0.9]
        if due:
            weight = rotate(d_up, np.eye(4), vectors) ** 2
            for t in due:
                x = np.minimum(energies / (K_B * t), 300.0)
                ex = np.exp(x)
                total = np.sum(weight / (ex[:, None] + ex[None, :]))
                z = np.exp(-x).sum()
                found[t].append(np.pi * GAMMA / (K_B * t) * total / z)
        # Truncate without cutting a degenerate multiplet
        kept = min(KEEP, len(energies))
        while (kept < len(energies)
               and energies[kept] - energies[kept - 1] < 1e-6 * unit):
            kept += 1
        vectors = np.ascontiguousarray(vectors[:, :kept])
        energies, up, down = energies[:kept], up[:kept], down[:kept]
        edge = [rotate(parity, f, vectors) for f in LOCAL]
        d_up = rotate(d_up, np.eye(4), vectors)
        n_up = rotate(n_up, np.eye(4), vectors)
        site += 1
    boltzmann = np.exp(-np.minimum(energies / coldest, 300.0))
    occupation = 2 * np.dot(boltzmann, np.diag(n_up)) / boltzmann.sum()
    assert all(len(values) == 2 for values in found.values())
    return {t: np.mean(v) for t, v in found.items()}, occupation


# Benchmark of the chain method: no repulsion, direct thermal quadrature
free_nrg = nrg(0.0, 0.0, [300.0])[0][300.0]
kt = K_B * 300.0
free_exact = quad(lambda x: GAMMA**2 / ((kt*x)**2 + GAMMA**2)
                  / (4*np.cosh(x/2)**2), -40, 40, points=[0])[0]
assert abs(free_nrg - free_exact) < 0.03  # logarithmic grid and truncation

# Symmetric impurity at weak, intermediate and strong repulsion
temps = [0.01, 1.0, 4.0, 10.0, 30.0, 100.0, 300.0]
main, n_main = nrg(-U_MAIN/2, U_MAIN, temps)
weak, n_weak = nrg(-0.5, 1.0, [0.5])
strong, n_strong = nrg(-2.5, 5.0, [0.005, 4.0])
symmetric = [(1.0, 0.5, weak[0.5], n_weak),
             (U_MAIN, 0.01, main[0.01], n_main),
             (5.0, 0.005, strong[0.005], n_strong)]
for _, _, fraction, occupation in symmetric:
    assert abs(occupation - 1) < 2e-3
    assert abs(fraction - 1) < 0.04  # NRG truncation and discretization
assert strong[4.0] < main[4.0] - 0.1  # larger U needs a lower temperature
assert main[300.0] < 0.6
half_temperature = np.exp(np.interp(
    0.5, [main[t] for t in temps[::-1]], np.log(temps[::-1])))

# Friedel-Langreth relation where symmetry does not fix the answer
asymmetric = []
for level in (-1.0, -0.2):
    values, occupation = nrg(level, U_MAIN, [0.1])
    predicted = np.sin(np.pi * occupation / 2) ** 2
    assert abs(values[0.1] - predicted) < 0.04  # NRG and finite-band error
    asymmetric.append((level, occupation, values[0.1], predicted))
assert asymmetric[1][2] < 0.95

# Second-order decay rate: two particles and one hole share the energy w
def density(w):
    return GAMMA / np.pi / (w*w + GAMMA**2)


decay = []
for w in (0.01, 0.005):
    integral = dblquad(lambda b, a: density(a)*density(b)*density(a+b-w),
                       0, w, lambda a: 0, lambda a: w-a)[0]
    decay.append(-np.pi * 1.0**2 * integral)
law = -1.0**2 * 0.005**2 / (2*np.pi**2*GAMMA**3)
assert abs(decay[1] / law - 1) < 0.01
assert abs(decay[0] / decay[1] - 4) < 0.02

# Isolated atom: Green function from its four states at a complex frequency
atom_e = np.array([0.0, -U_MAIN/2, -U_MAIN/2, 0.0])
atom_p = np.array([0.0, 0.5, 0.5, 0.0])
freq = 0.37 + 0.11j
green = sum(F_UP[m, n]**2 * (atom_p[m] + atom_p[n])
            / (freq - atom_e[n] + atom_e[m])
            for m in range(4) for n in range(4))
assert abs(freq - 1/green - U_MAIN**2/(4*freq)) < 1e-12

# Orientation-averaged transport cross-section of one d orbital, times k_F^2
nodes, node_weights = np.polynomial.legendre.leggauss(8)
angles = 2*np.pi*np.arange(12)/12
directions = np.array([[np.sqrt(1-x*x)*np.cos(a), np.sqrt(1-x*x)*np.sin(a), x]
                       for x in nodes for a in angles])
solid = np.repeat(node_weights, 12) * 2*np.pi/12
orbital2 = 5/(16*np.pi) * (3*directions[:, 2]**2 - 1)**2
w_orbital = solid * orbital2
transport = 4*np.pi * (w_orbital @ (1 - directions @ directions.T) @ w_orbital)
assert abs(transport - 4*np.pi) < 1e-10

# Copper-like free-electron host and its unitarity resistivity
atom_density, impurity_fraction = 85.0, 1e-4
k_fermi = (3*np.pi**2*atom_density)**(1/3)
fermi_energy = (const.hbar*k_fermi*1e9)**2 / (2*const.m_e*const.e)
resistivity = (transport*const.hbar*impurity_fraction
               / (const.e**2*k_fermi*1e9) * 1e8)

print(f"Hybridization half-width Gamma = {GAMMA:.2f} eV")
print(f"Example repulsion U = {U_MAIN:.2f} eV")
print(f"Example symmetric level = {-U_MAIN/2:.2f} eV")
print(f"Half-bandwidth = {HALF_BAND:.2f} eV")
print(f"NRG discretization ratio = {RATIO:.1f}; target kept states = {KEEP}")
print(f"U=0, 300 K fraction: NRG = {free_nrg:.3f}, quadrature = {free_exact:.3f}")
print("Symmetric impurity, lowest temperatures:")
for u, t, fraction, occupation in symmetric:
    print(f"  U = {u:.1f} eV, T = {t:.3f} K: occupation = {occupation:.4f}, "
          f"phase/pi = {occupation/2:.4f}, fraction = {fraction:.3f}")
print("Example scattering fraction against temperature:")
for t in temps:
    print(f"  T = {t:.2f} K: fraction = {main[t]:.3f}")
print(f"Half-fraction temperature (interpolated) = {half_temperature:.1f} K")
print(f"U = 5.0 eV, T = 4.0 K: fraction = {strong[4.0]:.3f}")
print("Asymmetric levels at U = 3.0 eV, T = 0.1 K:")
for level, occupation, fraction, predicted in asymmetric:
    print(f"  level = {level:.1f} eV: occupation = {occupation:.3f}, "
          f"fraction = {fraction:.3f}, sin^2 prediction = {predicted:.3f}")
print(f"Second-order Im Sigma, U=1 eV, w=0.005 eV = {decay[1]:.4e} eV")
print(f"Second-order quadratic law at the same point = {law:.4e} eV")
print(f"Transport cross-section times k_F^2 = {transport:.4f}")
print(f"Host atom density = {atom_density:.1f} nm^-3")
print(f"Fermi wave number = {k_fermi:.2f} nm^-1")
print(f"Free-electron Fermi energy = {fermi_energy:.2f} eV")
print(f"Impurity concentration = {impurity_fraction*1e6:.0f} ppm")
print(f"Unitarity resistivity, one orbital = {resistivity:.4f} uOhm cm")
print(f"300 K impurity resistivity, one orbital = "
      f"{resistivity*main[300.0]:.4f} uOhm cm")
print(f"Five resonant d orbitals, upper value = {5*resistivity:.4f} uOhm cm")
print("all assertions hold")
```

Printed output:

```
Hybridization half-width Gamma = 0.20 eV
Example repulsion U = 3.00 eV
Example symmetric level = -1.50 eV
Half-bandwidth = 7.00 eV
NRG discretization ratio = 3.0; target kept states = 240
U=0, 300 K fraction: NRG = 0.950, quadrature = 0.954
Symmetric impurity, lowest temperatures:
  U = 1.0 eV, T = 0.500 K: occupation = 1.0000, phase/pi = 0.5000, fraction = 1.018
  U = 3.0 eV, T = 0.010 K: occupation = 1.0000, phase/pi = 0.5000, fraction = 0.974
  U = 5.0 eV, T = 0.005 K: occupation = 1.0000, phase/pi = 0.5000, fraction = 0.977
Example scattering fraction against temperature:
  T = 0.01 K: fraction = 0.974
  T = 1.00 K: fraction = 0.968
  T = 4.00 K: fraction = 0.861
  T = 10.00 K: fraction = 0.648
  T = 30.00 K: fraction = 0.404
  T = 100.00 K: fraction = 0.230
  T = 300.00 K: fraction = 0.143
Half-fraction temperature (interpolated) = 19.5 K
U = 5.0 eV, T = 4.0 K: fraction = 0.175
Asymmetric levels at U = 3.0 eV, T = 0.1 K:
  level = -1.0 eV: occupation = 0.953, fraction = 0.975, sin^2 prediction = 0.995
  level = -0.2 eV: occupation = 0.614, fraction = 0.677, sin^2 prediction = 0.676
Second-order Im Sigma, U=1 eV, w=0.005 eV = -1.5826e-04 eV
Second-order quadratic law at the same point = -1.5831e-04 eV
Transport cross-section times k_F^2 = 12.5664
Host atom density = 85.0 nm^-3
Fermi wave number = 13.60 nm^-1
Free-electron Fermi energy = 7.05 eV
Impurity concentration = 100 ppm
Unitarity resistivity, one orbital = 0.0380 uOhm cm
300 K impurity resistivity, one orbital = 0.0054 uOhm cm
Five resonant d orbitals, upper value = 0.1898 uOhm cm
all assertions hold
```
